# Depletion of a two-dimensional electron gas by a coplanar half-plane gate: test program

```python
"""Edge of a two-dimensional electron gas depleted by a coplanar half-plane gate.

Result under test (x measured from the middle of the depleted strip):
    n(x) = n0 sqrt((x - l)/(x + l)),  x > l
    l    = eps0 (eps_s + 1) V / (pi e n0)
n0: donor sheet density; V: electrostatic drop from gas to gate;
eps_s: dielectric constant below the plane (vacuum above); gate at x < -l.
In the numerical solver positions X are measured from the gate edge, X = x + l.
Solver units: nm, volt, elementary charges per nm^2.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq

# Rough typical values for a GaAs heterostructure
EPS_S = 12.9
MASS = 0.067
N0 = 3.0e-3            # per nm^2, equal to 3e11 per cm^2
DROP = 1.5             # V
BARRIER = 0.7          # eV, metal-semiconductor barrier
DEPTH = 50.0           # nm, gas below gate in the buried variant
TEMPERATURE = 4.2      # K
BREAKDOWN = 0.4        # MV/cm, rough

COULOMB = sc.e / (2 * np.pi * sc.epsilon_0) * 1e9            # V nm
PRESSURE = np.pi * sc.hbar**2 / (MASS * sc.m_e * sc.e) * 1e18  # V nm^2
E0 = sc.e * N0 * 1e18 / (sc.epsilon_0 * (EPS_S + 1)) * 1e-9  # V/nm


def half_gap(drop, eps_sum=EPS_S + 1):
    return sc.epsilon_0 * eps_sum * drop / (np.pi * sc.e * N0 * 1e18) * 1e9


def density_formula(position, half):
    """Density at distance `position` from the gate edge."""
    return N0 * np.sqrt((position - 2 * half) / position)


# ---- Dielectric response: finite differences across the interface ----
def sheet_response(source_depth, probe_depth, h=0.01, reach=12.0):
    """Potential of a unit charge wave (wave number 1, eps0 = 1)."""
    count = int(round(2 * reach / h)) + 1
    centre = count // 2
    mid = -reach - h / 2 + h * np.arange(count + 1)
    eps = np.where(mid < 0, EPS_S, 1.0)
    bands = np.zeros((3, count))
    bands[1] = (eps[1:] + eps[:-1]) * (1 / h**2 + 0.5)
    bands[0, 1:] = -eps[1:-1] / h**2
    bands[2, :-1] = -eps[1:-1] / h**2
    source = np.zeros(count)
    source[centre - int(round(source_depth / h))] = 1 / h
    phi = solve_banded((1, 1), bands, source)
    return phi[centre - int(round(probe_depth / h))]


image = (EPS_S - 1) / (EPS_S + 1)
response_pairs = [
    (sheet_response(0, 0), 1 / (EPS_S + 1)),
    (sheet_response(0, 0.5), np.exp(-0.5) / (EPS_S + 1)),
    (sheet_response(0.5, 0.5), (1 + image * np.exp(-1.0)) / (2 * EPS_S)),
]
dielectric_error = max(abs(a / b - 1) for a, b in response_pairs)
assert dielectric_error < 2e-4


# ---- Field rebuilt from the claimed charge (l = 1, field in E0) ----
def claimed_charge(t):
    if t < -1:
        return 1 - np.sqrt((1 - t) / (-1 - t))
    if t <= 1:
        return 1.0
    return 1 - np.sqrt((t - 1) / (t + 1))


def field_from_charge(x):
    """Principal value of (1/pi) int charge(t)/(x - t) dt."""
    def paired(u):
        return (claimed_charge(x - u) - claimed_charge(x + u)) / u
    b1, b2 = sorted((abs(x - 1), abs(x + 1)))
    cuts = [0.0, b1, b2, 2 * b2 + 1, np.inf]
    parts = [quad(paired, a, b, limit=200)[0]
             for a, b in zip(cuts[:-1], cuts[1:])]
    return sum(parts) / np.pi


field_error = 0.0
for x in (-3.0, -1.4, -0.4, 0.5, 1.5, 4.0):
    expected = -np.sqrt((1 - x) / (1 + x)) if abs(x) < 1 else 0.0
    field_error = max(field_error, abs(field_from_charge(x) - expected))
assert field_error < 1e-5
angles = (np.arange(8) + 0.5) * np.pi / 8
drop_from_charge = -sum(field_from_charge(np.cos(a)) * np.sin(a)
                        for a in angles) * np.pi / 8
assert abs(drop_from_charge - np.pi) < 1e-4


# ---- Boundary elements with the constraint density >= 0 ----
def log_integral(points, edges, height):
    """Integral of ln(distance) over each cell, seen from each point."""
    def primitive(u):
        return (0.5 * u * np.log(u**2 + height**2) - u
                + height * np.arctan2(u, height))
    return (primitive(points[:, None] - edges[None, :-1])
            - primitive(points[:, None] - edges[None, 1:]))


def make_edges(step, reach):
    right = list(np.arange(0, 450 + step / 2, step))
    width = step
    while right[-1] < reach:
        width *= 1.12
        right.append(right[-1] + width)
    left = [0.0]
    width = 0.2 * step
    while left[-1] > -reach:
        left.append(left[-1] - width)
        width *= 1.12
    return np.array(left[::-1]), np.array(right)


def solve_gas(drop, depth=0.0, pinned=False, pressure=0.0,
              step=1.0, reach=1e5, gap=None):
    """Equilibrium gas; `gap` forces a given empty width instead."""
    left, right = make_edges(step, reach)
    both = np.concatenate((left[:-1], right))
    top = both if pinned else left
    gas = both if depth > 0 else right
    xt, xg = (top[1:] + top[:-1]) / 2, (gas[1:] + gas[:-1]) / 2
    nt, ng = len(xt), len(xg)
    surface = -2 * COULOMB / (EPS_S + 1)
    A = np.zeros((nt + ng + 1, nt + ng + 1))
    A[:nt, :nt] = surface * log_integral(xt, top, 0.0)
    A[:nt, nt:-1] = surface * log_integral(xt, gas, depth)
    A[nt:-1, :nt] = surface * log_integral(xg, top, depth)
    A[nt:-1, nt:-1] = -COULOMB / EPS_S * (
        log_integral(xg, gas, 0.0)
        + image * log_integral(xg, gas, 2 * depth)) + pressure * np.eye(ng)
    A[:-1, -1] = 1.0                                   # floating constant
    A[-1, :-1] = np.concatenate((np.diff(top), np.diff(gas)))  # neutrality
    target = np.zeros(nt + ng + 1)
    target[:nt] = np.where(xt < 0, -drop, 0.0)
    occupied = np.ones(ng, bool) if gap is None else xg > gap
    for _ in range(80):
        charge = np.zeros(nt + ng + 1)
        charge[nt:-1][~occupied] = N0
        keep = np.concatenate((np.ones(nt, bool), occupied, [True]))
        rhs = (target - A @ charge)[keep]
        charge[keep] = np.linalg.solve(A[np.ix_(keep, keep)], rhs)
        density = N0 - charge[nt:-1]
        negative = occupied & (density < 0)
        if gap is not None or not negative.any():
            break
        occupied = occupied & ~negative
    else:
        raise AssertionError("no equilibrium found")
    potential = (A @ charge)[nt:-1]      # plus pressure term, if any
    if gap is None:
        # no empty cell may attract electrons
        assert potential[~occupied].max() < 1e-3
    near = occupied & (xg < 5000)
    return {"x": xg, "n": density, "phi": potential, "occ": occupied,
            "edge": gas[:-1][occupied].min(),
            "half": np.interp(N0 / 2, density[near], xg[near])}


l = half_gap(DROP)
scan = [(v, solve_gas(v)) for v in (0.5 * DROP, DROP, 1.5 * DROP)]
for v, run in scan:
    assert abs(run["edge"] - 2 * half_gap(v)) < 2.0      # two cells
flat = scan[1][1]
inside = flat["x"] > 2 * l + 20
density_error = np.max(np.abs(
    flat["n"][inside] - density_formula(flat["x"][inside], l))
    [flat["x"][inside] < 5000]) / N0
assert density_error < 0.02
assert abs(flat["half"] - 8 * l / 3) < 3.0

# potential in the depleted strip
strip = flat["x"] < 2 * l - 1
xs = flat["x"][strip] - l
phi_formula = -E0 * (l * np.arccos(xs / l) - np.sqrt(l**2 - xs**2))
potential_error = np.max(np.abs(flat["phi"][strip] - phi_formula))
assert potential_error < 0.015

# slow tail: (1 - n/n0) x / l tends to one
far = np.argmin(np.abs(flat["x"] - 21 * l))
tail_ratio = (1 - flat["n"][far] / N0) * (flat["x"][far] - l) / l
assert abs(tail_ratio - 1) < 0.05

# deliberately wrong gaps: general solution and the failure of each
gap_error = 0.0
wrong = {}
for factor in (0.7, 1.3):
    a = float(round(factor * l))
    run = solve_gas(DROP, gap=2 * a)
    pick = (run["x"] > 2 * a + 20) & (run["x"] < 5000)
    xc = run["x"][pick] - a
    general = (xc - l) / np.sqrt(xc**2 - a**2)
    gap_error = max(gap_error, np.max(np.abs(run["n"][pick] / N0 - general)))
    first = np.argmax(run["occ"])
    wrong[factor] = (run["n"][first] / N0, run["phi"][first - 5])
assert gap_error < 0.02
assert wrong[0.7][0] < 0          # gap too narrow: negative density
assert wrong[1.3][1] > 0          # gap too wide: empty strip attracts
assert wrong[1.3][0] > 0

# ---- Neglected effects ----
coarse = solve_gas(DROP, step=2.0)
short = solve_gas(DROP, reach=2e4)
kinetic = solve_gas(DROP, pressure=PRESSURE)
buried = solve_gas(DROP, depth=DEPTH)
buried_coarse = solve_gas(DROP, depth=DEPTH, step=2.0)
pinned = solve_gas(DROP, depth=DEPTH, pinned=True)
pinned_coarse = solve_gas(DROP, depth=DEPTH, pinned=True, step=2.0)
for fine, rough in ((flat, coarse), (buried, buried_coarse),
                    (pinned, pinned_coarse)):
    assert abs(fine["half"] - rough["half"]) < 4.0

fermi = PRESSURE * N0                                   # eV
thermal = sc.k * TEMPERATURE / sc.e                     # eV
smear = brentq(lambda s: s * np.sqrt(
    2 * np.pi * density_formula(2 * l + s, l)) - 1, 0.1, 200)
field_5nm = E0 * np.sqrt((2 * l - 5) / 5) * 10          # MV/cm


def barrier_left(s):
    """Barrier (eV) seen by a gate electron at distance s from the gate."""
    x = s - l
    return BARRIER - E0 * (np.pi * l - l * np.arccos(x / l)
                           + np.sqrt(max(l**2 - x**2, 0.0)))


exit_point = brentq(barrier_left, 1e-6, 2 * l - 1e-6)
wave = np.sqrt(2 * MASS * sc.m_e * sc.e) / sc.hbar * 1e-9
exponent = 2 * wave * quad(
    lambda s: np.sqrt(max(barrier_left(s), 0.0)), 0, exit_point)[0]

print(f"donor density n0 = {N0*1e14:.2e} cm^-2")
print(f"dielectric constant = {EPS_S}, mass = {MASS} m_e")
print(f"electrostatic drop V = {DROP} V")
print(f"barrier = {BARRIER} eV, Fermi energy = {fermi*1e3:.2f} meV")
print(f"applied reverse bias (bare surface uncharged) = {DROP-BARRIER-fermi:.3f} V")
print(f"field scale E0 = {E0*10:.4f} MV/cm")
print(f"l = {l:.2f} nm, depletion width 2l = {2*l:.2f} nm")
print(f"dl/dV = {l/DROP:.2f} nm/V")
print(f"l with eps_s in place of eps_s+1 = {half_gap(DROP, EPS_S):.2f} nm")
print("distance from gas edge (nm): n/n0 formula, n/n0 solver")
for s in (20, 50, 100, 200, 500, 1000):
    X = 2 * l + s
    print(f"  {s}: {density_formula(X, l)/N0:.4f}, "
          f"{np.interp(X, flat['x'], flat['n'])/N0:.4f}")
print("V (V): width 2l formula, solver edge (nm, 1 nm cells)")
for v, run in scan:
    print(f"  {v:.2f}: {2*half_gap(v):.2f}, {run['edge']:.1f}")
print(f"dielectric factors, largest relative error = {dielectric_error:.1e}")
print(f"field from charge, largest error = {field_error:.1e} E0")
print(f"drop from charge = {drop_from_charge:.6f} E0 l")
print(f"density at cell centres, largest error = {density_error:.4f} n0")
print(f"strip potential, largest error = {potential_error*1e3:.2f} mV")
print(f"tail (1-n/n0)x/l at x = 20 l: {tail_ratio:.4f}")
print(f"wrong gaps, density error = {gap_error:.4f} n0")
print(f"gap 0.7 of true: n/n0 in first cell = {wrong[0.7][0]:.3f}")
print(f"gap 1.3 of true: phi near gas edge = {wrong[1.3][1]*1e3:.2f} mV")
print("from gate edge (nm): gas edge, point where n = n0/2")
print(f"  formula: {2*l:.1f}, {8*l/3:.1f}")
for name, run in (("coplanar solver", flat), ("with Fermi pressure", kinetic),
                  (f"gate {DEPTH:.0f} nm above, frozen surface", buried),
                  (f"gate {DEPTH:.0f} nm above, pinned surface", pinned)):
    print(f"  {name}: {run['edge']:.1f}, {run['half']:.1f}")
print("shift of n0/2 point, cells 2 nm to 1 nm (nm):")
print(f"  coplanar {flat['half']-coarse['half']:.2f}, "
      f"frozen {buried['half']-buried_coarse['half']:.2f}, "
      f"pinned {pinned['half']-pinned_coarse['half']:.2f}")
print(f"shift, domain 20 to 100 um = {flat['half']-short['half']:.2f} nm")
print(f"kT at {TEMPERATURE} K = {thermal*1e3:.3f} meV, "
      f"kT/E_F = {thermal/fermi:.3f}")
print(f"wave smearing, k_F s = 1 at s = {smear:.1f} nm")
print(f"mean donor spacing = {N0**-0.5:.1f} nm")
print(f"field 5 nm from gate = {field_5nm:.3f} MV/cm")
print(f"rough breakdown field = {BREAKDOWN} MV/cm")
print(f"gate tunnelling (parabolic band): path {exit_point:.1f} nm, exponent {exponent:.1f}")
print("every check passed")
```

Running it gives:

```
donor density n0 = 3.00e+11 cm^-2
dielectric constant = 12.9, mass = 0.067 m_e
electrostatic drop V = 1.5 V
barrier = 0.7 eV, Fermi energy = 10.72 meV
applied reverse bias (bare surface uncharged) = 0.789 V
field scale E0 = 0.0391 MV/cm
l = 122.26 nm, depletion width 2l = 244.51 nm
dl/dV = 81.50 nm/V
l with eps_s in place of eps_s+1 = 113.46 nm
distance from gas edge (nm): n/n0 formula, n/n0 solver
  20: 0.2750, 0.2751
  50: 0.4120, 0.4121
  100: 0.5388, 0.5388
  200: 0.6708, 0.6707
  500: 0.8195, 0.8192
  1000: 0.8964, 0.8961
V (V): width 2l formula, solver edge (nm, 1 nm cells)
  0.75: 122.26, 122.0
  1.50: 244.51, 244.0
  2.25: 366.77, 367.0
dielectric factors, largest relative error = 1.2e-05
field from charge, largest error = 3.8e-12 E0
drop from charge = 3.141593 E0 l
density at cell centres, largest error = 0.0002 n0
strip potential, largest error = 3.00 mV
tail (1-n/n0)x/l at x = 20 l: 0.9776
wrong gaps, density error = 0.0022 n0
gap 0.7 of true: n/n0 in first cell = -5.219
gap 1.3 of true: phi near gas edge = 33.48 mV
from gate edge (nm): gas edge, point where n = n0/2
  formula: 244.5, 326.0
  coplanar solver: 244.0, 326.0
  with Fermi pressure: 238.0, 325.0
  gate 50 nm above, frozen surface: 264.0, 312.1
  gate 50 nm above, pinned surface: 142.0, 195.9
shift of n0/2 point, cells 2 nm to 1 nm (nm):
  coplanar 0.07, frozen 0.05, pinned -0.06
shift, domain 20 to 100 um = 0.07 nm
kT at 4.2 K = 0.362 meV, kT/E_F = 0.034
wave smearing, k_F s = 1 at s = 14.9 nm
mean donor spacing = 18.3 nm
field 5 nm from gate = 0.270 MV/cm
rough breakdown field = 0.4 MV/cm
gate tunnelling (parabolic band): path 34.5 nm, exponent 40.3
every check passed
```
